**Planar exciton levels and the thin-well binding limit**

The program tests the planar levels $-\mathrm{Ry}/(n-\tfrac12)^2$ against the bulk levels $-\mathrm{Ry}/n^2$, where Ry is the exciton Rydberg and $n=1,2,\ldots$ A spline Ritz calculation, which does not use the derived wave functions, asserts the first three levels and their degeneracies, the ground-state ratio of 4, the mean radii and the planar contact density. Further assertions cover the reduction to Kummer's equation, the growth of non-terminating series, and the bounds $4-32\langle s\rangle/a\le B/\mathrm{Ry}\le4$ at five well widths. Here $B$ is the binding energy, $a$ the exciton radius and $s$ the electron-hole separation along the growth axis. For rough InSb parameters the output gives a bulk reference of 0.44 meV and an ideal planar binding of 1.77 meV. In a 20 nm well, finite width, finite barriers and changed in-plane masses lead to an estimate of 1.32 meV. This estimate neglects the coupling between heavy and light holes, which in an unstrained well would raise the binding to about 1.5 meV, so that the net effect of the mass changes is an increase instead of a small decrease. With finite barriers the binding is largest at 10 nm among the five widths, whereas with hard walls it rises steadily as the well narrows.

## Check in Python

```python
"""Planar and bulk excitons: levels -Ry/(n-1/2)^2 and -Ry/n^2, ratio 4.

Scaled units: length a = epsilon/mu, energy 2*Ry = mu/epsilon^2 (atomic units),
mu = reduced mass, epsilon = dielectric constant, Ry = exciton Rydberg.
For a well, s is the electron-hole separation along the growth axis and
the binding B is tested against 4 - 32<s>/a <= B/Ry <= 4.
The levels come from a spline Ritz calculation of the energy functional.
Well parameters are rough typical values for InSb between wider-gap barriers.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

# ---------- radial spline basis, scaled units ----------
DEGREE, ELEMENTS, R_MAX = 5, 70, 60.0
breaks = R_MAX * np.linspace(0, 1, ELEMENTS + 1)**3
knots = np.r_[[0.0] * DEGREE, breaks, [R_MAX] * DEGREE]
gauss_x, gauss_w = np.polynomial.legendre.leggauss(12)
step = np.diff(breaks)
R = (breaks[:-1, None] + step[:, None] * (gauss_x + 1) / 2).ravel()
W = (step[:, None] * gauss_w / 2).ravel()
splines = BSpline(knots, np.eye(ELEMENTS + DEGREE), DEGREE)
BASIS, SLOPE = splines(R), splines.derivative()(R)


def weighted(functions, weight):
    return functions.T @ (weight[:, None] * functions)


def radial_matrices(dim, ang, potential):
    """Kinetic, potential and overlap matrices in dim dimensions."""
    volume = W * R**(dim - 1)
    kinetic = 0.5 * (weighted(SLOPE, volume)
                     + ang * (ang + dim - 2) * weighted(BASIS, volume / R**2))
    keep = slice(1 if ang else 0, -1)
    return [m[keep, keep] for m in
            (kinetic, weighted(BASIS, volume * potential),
             weighted(BASIS, volume))]


def solve(dim, ang, potential):
    kinetic, attraction, overlap = radial_matrices(dim, ang, potential)
    return eigh(kinetic + attraction, overlap)


# ---------- Coulomb levels, degeneracy, size, contact density ----------
ground = {}
ritz_planar = []
for dim, shift in ((2, 0.5), (3, 0.0)):
    found = []
    for ang in range(4):
        energies, vectors = solve(dim, ang, -1 / R)
        multiplicity = (1 if ang == 0 else 2) if dim == 2 else 2 * ang + 1
        found += [(e, multiplicity) for e in energies[:4]]
        if ang == 0:
            wave = BASIS @ np.r_[vectors[:, 0], 0.0]
            radius = np.sum(W * R**dim * wave**2)
            solid_angle = 2 * np.pi if dim == 2 else 4 * np.pi
            contact = vectors[0, 0]**2 / solid_angle
            ground[dim] = (energies[0], radius, contact)
            if dim == 2:
                ritz_planar = energies[:3]
    for n in (1, 2, 3):
        law = -0.5 / (n - shift)**2
        count = sum(g for e, g in found if abs(e - law) < 2e-5)
        assert count == (2 * n - 1 if dim == 2 else n**2)
assert abs(ground[2][0] / ground[3][0] - 4) < 1e-4
assert abs(ground[2][1] - 0.5) < 1e-4 and abs(ground[3][1] - 1.5) < 1e-4
assert abs(ground[2][2] - 8 / np.pi) < 1e-3

# ---------- Kummer form, checked numerically on one cubic polynomial ----------
r, kappa, dim_s, ang_s, x = sp.symbols("r kappa D l x", positive=True)
coef = sp.symbols("c0:4")
poly = sum(c * x**k for k, c in enumerate(coef))
scaled = 2 * kappa * r
radial = scaled**ang_s * sp.exp(-scaled / 2) * poly.subs(x, scaled)
left = (sp.diff(radial, r, 2) + (dim_s - 1) / r * sp.diff(radial, r)
        - ang_s * (ang_s + dim_s - 2) / r**2 * radial
        + (2 / r - kappa**2) * radial)
kummer = (x * sp.diff(poly, x, 2) + (2*ang_s + dim_s - 1 - x) * sp.diff(poly, x)
          + (1 / kappa - ang_s - (dim_s - 1) / 2) * poly)
right = (4 * kappa**2 * scaled**(ang_s - 1) * sp.exp(-scaled / 2)
         * kummer.subs(x, scaled))
for d_value, l_value in ((2, 0), (2, 2), (3, 1)):
    values = {dim_s: d_value, ang_s: l_value, kappa: sp.Rational(7, 10),
              r: sp.Rational(13, 10)}
    values.update(dict(zip(coef, (2, -3, 5, 7))))
    assert abs(sp.N((left - right).subs(values), 30)) < 1e-20
for first, second in ((-0.3, 1), (0.4, 1), (-0.3, 3)):
    growth = (mp.gamma(second) / mp.gamma(first) * mp.exp(1000)
              * mp.mpf(1000)**(first - second))
    assert abs(mp.hyp1f1(first, second, 1000) / growth - 1) < 0.01

# ---------- wells: lengths in nm, energies in eV, masses in m0 ----------
H2 = const.hbar**2 / (const.m_e * const.e) * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
RYDBERG = const.value("Rydberg constant times hc in eV")
BOHR = const.value("Bohr radius") * 1e9


def well(width, mass, barrier=None):
    """Lowest state of a square well; barrier None means hard walls."""
    half = width / 2
    if barrier is None:
        k, decay = np.pi / width, 1e6 / width
    else:
        x0 = half * np.sqrt(2 * mass * barrier / H2)
        root = brentq(lambda t: t * np.sin(t)
                      - np.sqrt(max(x0**2 - t**2, 0)) * np.cos(t),
                      0, min(x0, np.pi / 2))
        k, decay = root / half, np.sqrt(x0**2 - root**2) / half
    edge = np.cos(k * half)**2
    norm = half + np.sin(2 * k * half) / (2 * k) + edge / decay

    def density(z):
        outside = np.maximum(np.abs(z) - half, 0)
        return np.where(np.abs(z) <= half, np.cos(k * z)**2,
                        edge * np.exp(-2 * decay * outside)) / norm
    return {"density": density, "extent": half + 12 / decay,
            "energy": H2 * k**2 / (2 * mass)}


def separation(electron, hole):
    """Distribution of s = |z_e - z_h|, its largest s, norm and mean."""
    z = np.linspace(-hole["extent"], hole["extent"], 3001)
    s_max = electron["extent"] + hole["extent"]
    s = s_max * np.linspace(0, 1, 500)**2
    hole_part = hole["density"](z) * (z[1] - z[0])
    prob = np.array([2 * np.sum(hole_part * electron["density"](z + q))
                     for q in s])
    return (CubicSpline(s, prob), s_max,
            float(CubicSpline(s, prob).integrate(0, s_max)),
            float(CubicSpline(s, s * prob).integrate(0, s_max)))


ux, uw = np.polynomial.legendre.leggauss(80)


def softened(spread, a_nm, radii=R):
    """-a<1/sqrt(r^2+s^2)>, integrated with s = r sinh(u)."""
    prob, s_max = spread[:2]
    r_nm = radii * a_nm
    u_max = np.arcsinh(s_max / r_nm)
    s = r_nm[:, None] * np.sinh(u_max[:, None] * (ux + 1) / 2)
    return -a_nm * u_max / 2 * (prob(np.clip(s, 0, s_max)) @ uw)


def binding(spread, a_nm):
    """Binding in units of Ry, lowest subband pair."""
    return -2 * solve(2, 0, softened(spread, a_nm))[0][0]


m_e, gamma1, gamma2 = 0.014, 35.0, 15.5
eps_well, eps_barrier, gap = 17.0, 16.0, 0.235
barrier_e, barrier_h, width = 0.15, 0.10, 20.0
temperature, phonon = 4.0, 0.024
m_hh_z, m_lh_z = 1 / (gamma1 - 2 * gamma2), 1 / (gamma1 + 2 * gamma2)
mu = 1 / (1 / m_e + gamma1)
ry = RYDBERG * mu / eps_well**2
a = BOHR * eps_well / mu
planar = -2 * ground[2][0] * ry

# area integral behind the lower bound, and first-order law for hard walls
for s_test in (0.3, 2.0):
    area = quad(lambda q: 1 - q / np.hypot(q, s_test), 0, np.inf)[0]
    assert abs(area - s_test) < 1e-6
errors = []
for ratio in (0.02, 0.005):
    spread = separation(well(ratio * a, m_e), well(ratio * a, m_hh_z))
    errors.append(abs((4 - binding(spread, a)) / (32 * spread[3] / a) - 1))
assert errors[1] < errors[0] / 2 and errors[1] < 0.04

# width scan with hard walls and with finite barriers
widths = (2.0, 5.0, 10.0, 20.0, 40.0)
scan = []
for w in widths:
    row = []
    for be, bh in ((None, None), (barrier_e, barrier_h)):
        spread = separation(well(w, m_e, be), well(w, m_hh_z, bh))
        assert abs(spread[2] - 1) < 1e-3
        if be is None:
            exact_mean = w * (1 / 3 - 5 / (4 * np.pi**2))
            assert abs(spread[3] / exact_mean - 1) < 1e-3
        b = binding(spread, a)
        assert 4 - 32 * spread[3] / a <= b <= 4
        row += [b, spread[3]]
    scan.append(row)
scan = np.array(scan)
assert np.all(np.diff(scan[:, 0]) < 0)
assert 0 < np.argmax(scan[:, 2]) < len(widths) - 1
assert scan[0, 3] > scan[:, 3].min()

# independent checks of the finite-well state and averaged potential
electron = well(width, m_e, barrier_e)
hole = well(width, m_hh_z, barrier_h)
spread = separation(electron, hole)
z = np.linspace(-80, 80, 4000)
dz = z[1] - z[0]
hop = H2 / (2 * m_e * dz**2)
grid_energy = eigh_tridiagonal(2 * hop + barrier_e * (np.abs(z) > width / 2),
                               -hop * np.ones(z.size - 1), select="i",
                               select_range=(0, 0))[0][0]
assert abs(grid_energy / electron["energy"] - 1) < 0.005
zz = np.linspace(-70, 70, 1401)
dd = zz[1] - zz[0]
direct = -a * dd**2 * np.sum(
    electron["density"](zz)[:, None] * hole["density"](zz)[None, :]
    / np.sqrt(10.0**2 + (zz[:, None] - zz[None, :])**2))
assert abs(softened(spread, a, np.array([10.0 / a]))[0] / direct - 1) < 2e-3

# mixing of the third heavy-hole subband, hard walls
hard_e, hard_h = well(width, m_e), well(width, m_hh_z)


def hole_pair(i, j):
    return {"extent": width / 2, "density": lambda q: 2 / width
            * np.cos(i * np.pi * q / width) * np.cos(j * np.pi * q / width)}


blocks = {}
for i, j in ((1, 1), (1, 3), (3, 3)):
    pair_spread = separation(hard_e, hole_pair(i, j))
    blocks[i, j] = radial_matrices(2, 0, softened(pair_spread, a))
kin, v11, over = blocks[1, 1]
v13, v33 = blocks[1, 3][1], blocks[3, 3][1]
spacing = 8 * hard_h["energy"]
mixed_h = np.block([[kin + v11, v13],
                    [v13, kin + v33 + spacing / (2 * ry) * over]])
mixed_s = np.block([[over, 0 * over], [0 * over, over]])
mixed = -2 * eigh(mixed_h, mixed_s, eigvals_only=True)[0]
hard = scan[widths.index(width), 0]
assert hard - 1e-4 <= mixed <= 4

# in-plane masses: heavy hole without light-hole coupling, and
# nonparabolic two-band electron at fixed growth-axis wave number
mass_factor = np.sqrt(1 + 4 * electron["energy"] / gap)


def band(parabolic):
    return gap / 2 * (np.sqrt(1 + 4 * parabolic / gap) - 1)


delta = 1e-5
slope = (band(electron["energy"] + delta)
         - band(electron["energy"] - delta)) / (2 * delta)
assert abs(slope * mass_factor - 1) < 1e-6
mu_hole = 1 / (1 / m_e + gamma1 + gamma2)
mu_both = 1 / (1 / (m_e * mass_factor) + gamma1 + gamma2)
ry_both = RYDBERG * mu_both / eps_well**2
a_both = BOHR * eps_well / mu_both
combined = ry_both * binding(spread, a_both)

# field that lowers the in-plane saddle to the level (eV/nm per charge)
strength = COULOMB / eps_well
field = combined**2 / (4 * strength)
trial = np.geomspace(1, 1e5, 200001)
assert abs(np.max(-strength / trial - field * trial) / combined + 1) < 1e-6
overlap_density = 1 / (np.pi * (ground[2][1] * a * 1e-7)**2)
thermal = const.k * temperature / const.e
light_gap = well(width, m_lh_z)["energy"] - hard_h["energy"]

# ---------- output ----------
for n, e in enumerate(ritz_planar, 1):
    print(f"Ritz planar level n={n}: {2 * e:.5f} Ry")
print(f"Ritz bulk ground level: {2 * ground[3][0]:.5f} Ry")
print(f"planar/bulk binding ratio: {ground[2][0] / ground[3][0]:.5f}")
print(f"mean radius, planar and bulk: {ground[2][1]:.4f}, {ground[3][1]:.4f} a")
print(f"planar contact density: {ground[2][2]:.4f} /a^2")
print(f"first-order width law, relative error at L/a=0.02: {errors[0]:.4f}")
print(f"first-order width law, relative error at L/a=0.005: {errors[1]:.4f}")
print(f"input electron mass: {m_e} m0; gamma1, gamma2: {gamma1}, {gamma2}")
print(f"input dielectric constants, well and barrier: {eps_well}, {eps_barrier}")
print(f"input gap: {gap} eV; well width: {width} nm")
print(f"input barriers, electron and hole: {barrier_e}, {barrier_h} eV")
print(f"input temperature: {temperature} K; phonon: {phonon * 1e3:.0f} meV")
print(f"reduced mass, bulk reference: {mu:.5f} m0")
print(f"exciton radius a: {a:.2f} nm; L/a: {width / a:.3f}")
print(f"bulk binding Ry: {ry * 1e3:.4f} meV")
print(f"ideal planar binding: {planar * 1e3:.4f} meV")
print(f"ideal planar binding / k_B: {planar * const.e / const.k:.2f} K")
print(f"ideal planar mean radius: {ground[2][1] * a:.2f} nm")
for w, row in zip(widths, scan):
    print(f"L={w:.0f} nm hard walls: B={row[0]:.3f} Ry, <s>={row[1]:.2f} nm")
    print(f"L={w:.0f} nm finite barriers: B={row[2]:.3f} Ry, <s>={row[3]:.2f} nm")
print(f"example, lower bound, hard walls: "
      f"{4 - 32 * scan[widths.index(width), 1] / a:.3f} Ry")
print(f"example, hard walls: {hard * ry * 1e3:.4f} meV")
print(f"example, finite barriers: "
      f"{scan[widths.index(width), 2] * ry * 1e3:.4f} meV")
print(f"gain from third hole subband, hard walls: {mixed - hard:.5f} Ry")
print(f"first-to-third hole subband spacing, hard walls: {spacing * 1e3:.2f} meV")
print(f"heavy-hole mass along growth axis: {m_hh_z:.3f} m0")
print(f"uncoupled heavy-hole mass in plane: {1 / (gamma1 + gamma2):.4f} m0")
print(f"planar Ry factor from in-plane hole mass: {mu_hole / mu:.3f}")
print(f"electron confinement energy, parabolic: {electron['energy']*1e3:.2f} meV")
print(f"electron in-plane mass factor, nonparabolic: {mass_factor:.3f}")
print(f"reduced mass with both changes: {mu_both:.5f} m0")
print(f"planar Ry factor with both changes: {mu_both / mu:.3f}")
print(f"combined estimate of binding: {combined * 1e3:.4f} meV")
print(f"combined estimate / bulk binding: {combined / ry:.3f}")
print(f"thin-limit dielectric factor: {(eps_well / eps_barrier)**2:.3f}")
print(f"light-heavy hole separation, hard walls: {light_gap * 1e3:.2f} meV")
print(f"phonon energy / combined binding: {phonon / combined:.1f}")
print(f"thermal energy at {temperature:.0f} K: {thermal * 1e3:.4f} meV")
print(f"temperature where k_B T = combined binding: "
      f"{combined * const.e / const.k:.2f} K")
print(f"in-plane saddle field, combined binding: {field * 1e7:.1f} V/cm")
print(f"overlap density, ideal planar radius: {overlap_density:.3e} cm^-2")
print("tests ok")
```

Printed output:

```
Ritz planar level n=1: -4.00000 Ry
Ritz planar level n=2: -0.44444 Ry
Ritz planar level n=3: -0.16000 Ry
Ritz bulk ground level: -1.00000 Ry
planar/bulk binding ratio: 4.00000
mean radius, planar and bulk: 0.5000, 1.5000 a
planar contact density: 2.5465 /a^2
first-order width law, relative error at L/a=0.02: 0.0939
first-order width law, relative error at L/a=0.005: 0.0315
input electron mass: 0.014 m0; gamma1, gamma2: 35.0, 15.5
input dielectric constants, well and barrier: 17.0, 16.0
input gap: 0.235 eV; well width: 20.0 nm
input barriers, electron and hole: 0.15, 0.1 eV
input temperature: 4.0 K; phonon: 24 meV
reduced mass, bulk reference: 0.00940 m0
exciton radius a: 95.74 nm; L/a: 0.209
bulk binding Ry: 0.4423 meV
ideal planar binding: 1.7694 meV
ideal planar binding / k_B: 20.53 K
ideal planar mean radius: 47.87 nm
L=2 nm hard walls: B=3.875 Ry, <s>=0.41 nm
L=2 nm finite barriers: B=2.697 Ry, <s>=9.52 nm
L=5 nm hard walls: B=3.719 Ry, <s>=1.03 nm
L=5 nm finite barriers: B=3.127 Ry, <s>=4.73 nm
L=10 nm hard walls: B=3.506 Ry, <s>=2.07 nm
L=10 nm finite barriers: B=3.189 Ry, <s>=4.15 nm
L=20 nm hard walls: B=3.185 Ry, <s>=4.13 nm
L=20 nm finite barriers: B=3.010 Ry, <s>=5.60 nm
L=40 nm hard walls: B=2.753 Ry, <s>=8.27 nm
L=40 nm finite barriers: B=2.655 Ry, <s>=9.51 nm
example, lower bound, hard walls: 2.618 Ry
example, hard walls: 1.4087 meV
example, finite barriers: 1.3316 meV
gain from third hole subband, hard walls: 0.00244 Ry
first-to-third hole subband spacing, hard walls: 30.08 meV
heavy-hole mass along growth axis: 0.250 m0
uncoupled heavy-hole mass in plane: 0.0198 m0
planar Ry factor from in-plane hole mass: 0.873
electron confinement energy, parabolic: 32.25 meV
electron in-plane mass factor, nonparabolic: 1.245
reduced mass with both changes: 0.00927 m0
planar Ry factor with both changes: 0.986
combined estimate of binding: 1.3172 meV
combined estimate / bulk binding: 2.978
thin-limit dielectric factor: 1.129
light-heavy hole separation, hard walls: 58.28 meV
phonon energy / combined binding: 18.2
thermal energy at 4 K: 0.3447 meV
temperature where k_B T = combined binding: 15.29 K
in-plane saddle field, combined binding: 51.2 V/cm
overlap density, ideal planar radius: 1.389e+10 cm^-2
tests ok
```
